# Chemical potentials that minimize the formation energy of aluminium in SiC: a program that tests the result

```python
"""
Lowest formation energy of Al on a Si site in SiC, by linear programming.

Result under test: for formation energies H (SiC) < 0 and K (Al4C3) <= 0,
the minimum of x-a is H-K/4, at x=H, c=0, a=K/4.  Here x, c, a are the
potentials of Si, C, Al relative to solid Si, graphite and solid Al.
For K > 0 the minimum is H.  Energies are in eV, concentrations in cm^-3.
E0 is the neutral defect formation energy at x=a=0.
All material inputs are rough or chosen round values, not computed by DFT.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, linprog

# Absolute elemental energies have an arbitrary zero; order is Si, C, Al.
ELEMENTS = np.array([-5.0, -9.0, -4.0])
SIC = np.array([1.0, 1.0, 0.0])
CARBIDE = np.array([0.0, 3.0, 4.0])
H, K, E0 = -0.7, -2.2, 1.5


def solve_potentials(elements, sic_energy, carbide_energy,
                     extra=None, si_fixed=None):
    """Minimize mu_Si-mu_Al subject to phase stability."""
    rows = [*np.eye(3), CARBIDE]
    limits = [*elements, carbide_energy]
    if extra is not None:
        rows.append(extra[0])
        limits.append(extra[1])
    equal_rows, equal_values = [SIC], [sic_energy]
    if si_fixed is not None:
        equal_rows.append(np.array([1.0, 0.0, 0.0]))
        equal_values.append(si_fixed)
    result = linprog([1, 0, -1], A_ub=np.array(rows), b_ub=limits,
                     A_eq=np.array(equal_rows), b_eq=equal_values,
                     bounds=[(None, None)] * 3, method="highs")
    assert result.success, result.message
    return result


def compound_energies(h, k):
    return SIC @ ELEMENTS + h, CARBIDE @ ELEMENTS + k


def relative_solution(h, k, x=None):
    fixed = None if x is None else ELEMENTS[0] + x
    result = solve_potentials(ELEMENTS, *compound_energies(h, k),
                              si_fixed=fixed)
    potentials = result.x - ELEMENTS
    return potentials, potentials[0] - potentials[2], result


best, f_best, best_lp = relative_solution(H, K)
assert np.allclose(best, [H, 0, K / 4], atol=1e-7)
assert abs(f_best - (H - K / 4)) < 1e-7

# Closed form against the numerical optimizer for many phase energies.
rng = np.random.default_rng(4)
worst_error = 0.0
for _ in range(60):
    h, k = rng.uniform(-1.5, -0.1), rng.uniform(-5.0, 1.0)
    numerical = relative_solution(h, k)[1]
    worst_error = max(worst_error, abs(numerical - (h - min(0, k / 4))))
assert worst_error < 1e-6

# Sensitivities from finite changes of phase energies and solver multipliers.
step = 0.01
slope_h = (relative_solution(H + step, K)[1]
           - relative_solution(H - step, K)[1]) / (2 * step)
slope_k = (relative_solution(H, K + step)[1]
           - relative_solution(H, K - step)[1]) / (2 * step)
slope_c = best_lp.ineqlin.marginals[1]
assert np.allclose([slope_h, slope_k, slope_c], [1, -0.25, -0.25], atol=1e-5)

# Convex hull: minimize the energy of actual phase amounts at fixed atoms.
sic_energy, carbide_energy = compound_energies(H, K)
phase_counts = np.array([*np.eye(3), SIC, CARBIDE])
phase_energies = np.array([*ELEMENTS, sic_energy, carbide_energy])


def hull_energy(atoms):
    result = linprog(phase_energies, A_eq=phase_counts.T, b_eq=atoms,
                     bounds=[(0, None)] * 5, method="highs")
    assert result.success, result.message
    return result.fun


exchange_atoms = np.array([1.0, 0.0, -1.0])
rich_values, poor_values = [], []
while len(rich_values) + len(poor_values) < 60:
    excess, aluminium = rng.uniform(-0.3, 0.3), rng.uniform(0.02, 0.2)
    if abs(excess - 0.75 * aluminium) < 0.01:
        continue
    atoms, h_atoms = np.array([1, 1 + excess, aluminium]), 0.001
    exchange = (hull_energy(atoms + h_atoms * exchange_atoms)
                - hull_energy(atoms - h_atoms * exchange_atoms)) / (2*h_atoms)
    exchange -= ELEMENTS[0] - ELEMENTS[2]
    if excess > 0.75 * aluminium:
        rich_values.append(exchange)
    else:
        poor_values.append(exchange)
silicon_rich, f_si, _ = relative_solution(H, K, 0.0)
assert rich_values and poor_values
assert np.allclose(rich_values, f_best, atol=1e-4)
assert np.allclose(poor_values, f_si, atol=1e-4)

# Slopes and the change of limiting Al phase in a second parameter set.
K_SECOND = -2.0
switch = H - K_SECOND / 3
assert H < switch < 0


def profile_slope(k, x):
    return (relative_solution(H, k, x + 0.001)[1]
            - relative_solution(H, k, x - 0.001)[1]) / 0.002


slope_carbide = profile_slope(K_SECOND, switch - 0.01)
slope_metal = profile_slope(K_SECOND, switch + 0.01)
assert np.allclose([slope_carbide, slope_metal], [0.25, 1], atol=1e-4)
second_f_best = relative_solution(H, K_SECOND)[1]
second_f_si = relative_solution(H, K_SECOND, 0.0)[1]

# Elemental Si and Al energies cancel while the same corner is feasible.
defect_difference = E0 - ELEMENTS[0] + ELEMENTS[2]
formation_best = defect_difference + best_lp.fun
shifted = ELEMENTS + np.array([-0.1, 0.0, -0.2])
formation_shifted = defect_difference + solve_potentials(
    shifted, sic_energy, carbide_energy).fun
too_low = ELEMENTS + np.array([0.0, 0.0, -0.7])
formation_too_low = defect_difference + solve_potentials(
    too_low, sic_energy, carbide_energy).fun
assert abs(formation_best - formation_shifted) < 1e-7
assert formation_too_low > formation_best + 0.1

# A trial ternary carbide, Al4SiC4, beyond the four named competitors.
ternary_stability = 0.1
ternary = (SIC + CARBIDE,
           sic_energy + carbide_energy - ternary_stability)
ternary_shift = solve_potentials(
    ELEMENTS, sic_energy, carbide_energy, extra=ternary).fun - best_lp.fun
assert abs(ternary_shift - ternary_stability / 4) < 1e-7

# Ideal Al-Si melt, with rough melting entropies and temperatures.
T = 1900.0
KB = constants.k / constants.e
kt = KB * T
melt_entropy = np.array([3.6, 1.4])
melt_temperature = np.array([1700.0, 930.0])
liquid_energy = -melt_entropy * KB * (T - melt_temperature)


def melt_activity(potentials):
    return np.exp((potentials[[0, 2]] - liquid_energy) / kt).sum()


activity_best = melt_activity(best)
activity_si = melt_activity(silicon_rich)
assert activity_best < 1 < activity_si
melt_x = brentq(lambda x: melt_activity(relative_solution(H, K, x)[0]) - 1,
                H, 0.0, xtol=1e-7)
melt_edge, f_melt, _ = relative_solution(H, K, melt_x)
assert f_best < f_melt < f_si

# Charge neutrality with Al as the only charged defect, at growth temperature.
SITE_DENSITY, ACCEPTOR, GAP = 4.8e22, 0.2, 2.6
NEUTRAL_DEGENERACY = 4
NV = 2.5e19 * (T / 300) ** 1.5
NC = 1.7e19 * (T / 300) ** 1.5


def defect_state(f):
    def charged(ef):
        return SITE_DENSITY * np.exp(-(E0 + f + ACCEPTOR - ef) / kt)

    def imbalance(ef):
        return (NV * np.exp(-ef / kt) - NC * np.exp(-(GAP - ef) / kt)
                - charged(ef))

    fermi = brentq(imbalance, -1.0, GAP + 1.0, xtol=1e-12)
    neutral = (NEUTRAL_DEGENERACY * SITE_DENSITY
               * np.exp(-(E0 + f) / kt))
    return fermi, E0 + f + ACCEPTOR - fermi, charged(fermi), neutral


scan = np.array([defect_state(f) for f in np.linspace(-0.5, 0.5, 31)])
assert np.all(np.diff(scan[:, 0]) > 0)
assert np.all(np.diff(scan[:, 1]) > 0)
state_best, state_si = defect_state(f_best), defect_state(f_si)
charged_ratio = state_best[2] / state_si[2]
neutral_ratio = state_best[3] / state_si[3]
assert abs(charged_ratio / np.exp((f_si - f_best) / (2 * kt)) - 1) < 0.01

# Hole degeneracy at the same Fermi level, from the Fermi-Dirac integral.
eta = -state_best[0] / kt
fermi_integral = 2 / np.sqrt(np.pi) * quad(
    lambda t: np.sqrt(t) / (1 + np.exp(t - eta)), 0, 60)[0]
hole_error = 100 * (np.exp(eta) / fermi_integral - 1)
site_fraction = (state_best[2] + state_best[3]) / SITE_DENSITY
assert 0 < hole_error < 10 and site_fraction < 0.01

# Doubly positive carbon vacancy; energies are rough trial inputs.
# The Fermi level is kept at its value without vacancies, not re-solved.
VACANCY_ENERGY, VACANCY_LEVEL = 5.0, 1.7


def vacancy_density(carbon_potential, fermi):
    energy = (VACANCY_ENERGY + carbon_potential
              - 2 * (VACANCY_LEVEL - fermi))
    return SITE_DENSITY * np.exp(-energy / kt)


vacancy_best = vacancy_density(best[1], state_best[0])
vacancy_si = vacancy_density(silicon_rich[1], state_si[0])
compensation_best = 200 * vacancy_best / state_best[2]
compensation_si = 200 * vacancy_si / state_si[2]
assert compensation_best < 1 and compensation_best < compensation_si


def show(label, value, unit="", form=".4f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Input H(SiC)", H, "eV/formula", ".2f")
show("Input K(Al4C3)", K, "eV/formula", ".2f")
show("Input E0", E0, "eV", ".2f")
for name, value in zip(("Si", "C", "Al"), best):
    show("Optimum potential " + name, value + 0.0, "eV")
show("Minimum x-a", f_best, "eV")
show("Minimum neutral formation energy", formation_best, "eV")
show("Si-rich Al potential", silicon_rich[2], "eV")
show("Si-rich x-a", f_si, "eV")
show("Si-rich neutral formation energy", E0 + f_si, "eV")
show("Si-rich minus C-rich", f_si - f_best, "eV")
print(f"Sensitivities to H, K, C bound: "
      f"{slope_h:.3f}, {slope_k:.3f}, {slope_c:.3f}")
show("Largest LP-formula difference, 60 cases", worst_error, "eV", ".1e")
print(f"Hull compositions C-rich, Si-rich: "
      f"{len(rich_values)}, {len(poor_values)}")
print(f"Mean hull x-a C-rich, Si-rich: "
      f"{np.mean(rich_values):.4f}, {np.mean(poor_values):.4f} eV")
show("Second-case K", K_SECOND, "eV/formula", ".2f")
show("Second-case switch x", switch, "eV")
print(f"Second-case slopes: {slope_carbide:.3f}, {slope_metal:.3f}")
print(f"Second-case x-a C-rich, Si-rich: "
      f"{second_f_best:.4f}, {second_f_si:.4f} eV")
print("Reference shifts Si, Al: -0.1, -0.2 eV")
show("Formation energy after reference shifts", formation_shifted, "eV")
show("Formation energy after Al shift -0.7 eV", formation_too_low, "eV")
show("Trial ternary stability", ternary_stability, "eV/formula", ".2f")
show("Ternary shift of minimum", ternary_shift, "eV")
show("Temperature", T, "K", ".0f")
show("Thermal energy; shift per k_B entropy", kt, "eV")
print(f"Melting entropies Si, Al: {melt_entropy} k_B")
print(f"Melting temperatures Si, Al: {melt_temperature} K")
print(f"Melt activity sum C-rich, Si-rich: "
      f"{activity_best:.3f}, {activity_si:.3f}")
print(f"Melt-edge x, a, x-a: {melt_edge[0]:.4f}, "
      f"{melt_edge[2]:.4f}, {f_melt:.4f} eV")
show("Site density", SITE_DENSITY, "cm^-3", ".2e")
print(f"Acceptor level, hot gap: {ACCEPTOR:.2f}, {GAP:.2f} eV")
show("Neutral acceptor degeneracy", NEUTRAL_DEGENERACY, "", "d")
print(f"Band densities Nv, Nc: {NV:.3e}, {NC:.3e} cm^-3")
for name, state in (("C-rich", state_best), ("Si-rich", state_si)):
    print(f"{name} E_F, charged formation energy: "
          f"{state[0]:.4f}, {state[1]:.4f} eV")
    print(f"{name} charged, neutral Al: "
          f"{state[2]:.3e}, {state[3]:.3e} cm^-3")
print(f"C/Si-rich ratios charged, neutral: "
      f"{charged_ratio:.3f}, {neutral_ratio:.3f}")
show("Boltzmann hole-density excess", hole_error, "%", ".2f")
show("C-rich Al site fraction", site_fraction, "", ".3e")
print(f"Vacancy neutral energy, (2+/0) level: "
      f"{VACANCY_ENERGY:.1f}, {VACANCY_LEVEL:.1f} eV")
print(f"Vacancies at Al-only E_F, C-rich, Si-rich: "
      f"{vacancy_best:.2e}, {vacancy_si:.2e} cm^-3")
print(f"Compensation at Al-only E_F, C-rich, Si-rich: "
      f"{compensation_best:.3f}, {compensation_si:.2f} %")
print("verified")
```

Running it gives:

```
Input H(SiC): -0.70 eV/formula
Input K(Al4C3): -2.20 eV/formula
Input E0: 1.50 eV
Optimum potential Si: -0.7000 eV
Optimum potential C: 0.0000 eV
Optimum potential Al: -0.5500 eV
Minimum x-a: -0.1500 eV
Minimum neutral formation energy: 1.3500 eV
Si-rich Al potential: -0.0250 eV
Si-rich x-a: 0.0250 eV
Si-rich neutral formation energy: 1.5250 eV
Si-rich minus C-rich: 0.1750 eV
Sensitivities to H, K, C bound: 1.000, -0.250, -0.250
Largest LP-formula difference, 60 cases: 1.7e-15 eV
Hull compositions C-rich, Si-rich: 28, 32
Mean hull x-a C-rich, Si-rich: -0.1500, 0.0250 eV
Second-case K: -2.00 eV/formula
Second-case switch x: -0.0333 eV
Second-case slopes: 0.250, 1.000
Second-case x-a C-rich, Si-rich: -0.2000, 0.0000 eV
Reference shifts Si, Al: -0.1, -0.2 eV
Formation energy after reference shifts: 1.3500 eV
Formation energy after Al shift -0.7 eV: 1.5000 eV
Trial ternary stability: 0.10 eV/formula
Ternary shift of minimum: 0.0250 eV
Temperature: 1900 K
Thermal energy; shift per k_B entropy: 0.1637 eV
Melting entropies Si, Al: [3.6 1.4] k_B
Melting temperatures Si, Al: [1700.  930.] K
Melt activity sum C-rich, Si-rich: 0.091, 3.215
Melt-edge x, a, x-a: -0.2241, -0.1931, -0.0310 eV
Site density: 4.80e+22 cm^-3
Acceptor level, hot gap: 0.20, 2.60 eV
Neutral acceptor degeneracy: 4
Band densities Nv, Nc: 3.985e+20, 2.710e+20 cm^-3
C-rich E_F, charged formation energy: 0.3828, 1.1672 eV
C-rich charged, neutral Al: 3.847e+19, 5.040e+19 cm^-3
Si-rich E_F, charged formation energy: 0.4703, 1.2547 eV
Si-rich charged, neutral Al: 2.254e+19, 1.731e+19 cm^-3
C/Si-rich ratios charged, neutral: 1.706, 2.912
Boltzmann hole-density excess: 3.35 %
C-rich Al site fraction: 1.851e-03
Vacancy neutral energy, (2+/0) level: 5.0, 1.7 eV
Vacancies at Al-only E_F, C-rich, Si-rich: 2.55e+16, 6.30e+17 cm^-3
Compensation at Al-only E_F, C-rich, Si-rich: 0.133, 5.59 %
verified
```
